\section*{Which way does the lifetime move? Notes on WS$_2$ with momentum-dark K--Q excitons}

\subsection*{The question}

I take a model WS$_2$ monolayer in vacuum whose lowest excitons pair a hole at K with an electron in a Q valley. The bright excitons, with both carriers at K (or both at K$'$), lie higher. I change one condition at a time: temperature, dark-state energy, exciton mass, surrounding index, lattice constant. For each change I want the sign and size of the response of the radiative lifetime, first by argument and then by calculation.

My premises are a dilute exciton gas that stays in thermal equilibrium while it decays, parabolic exciton bands, coincident longitudinal and transverse bright branches, and no decay other than direct photon emission. I keep one spin configuration per valley pair.

\subsection*{Why K--Q is dark}

A photon of energy $E_X$ in a medium of index $n$ has wave number $k=nE_X/\hbar c$. In-plane momentum is conserved, so an exciton of in-plane wavevector $q$ can emit if $q<k$. With an assumed $E_X=2.0$ eV and $n=1$, I get $k=0.0101$ nm$^{-1}$.

For the layer I assume the in-plane lattice constant of bulk 2H WS$_2$, $a=3.153$ \AA\ (300 K; listed by arXiv:1605.07067), and I assume that each Q valley sits midway between $\Gamma$ and a zone corner. The corner is at $4\pi/3a$, so the K--Q pair carries
\begin{equation}
P=\frac{2\pi}{3a}=6.64\ \text{nm}^{-1},
\end{equation}
which is 655 times the cone radius. I therefore count the states of these pockets as dark. Threefold rotation turns one such Q valley into three, each half-way to an equivalent corner. That makes three dark pockets per hole valley, six in all, against two bright states at each $q$.

\subsection*{Rates inside the cone}

The exciton polarisation acts as a sheet current of amplitude $J$, which I take as independent of $q$ inside the cone. Half of $J$ appears as tangential magnetic field on each side. The ratio of tangential electric to magnetic field is $\mu_0\omega/k_z$ for $J$ transverse to $\mathbf q$ and $k_z/\epsilon\omega$ for $J$ along $\mathbf q$, where $k_z=\sqrt{k^2-q^2}$ and $\epsilon=n^2\epsilon_0$. The power radiated per area is then
\begin{equation}
\frac{\mu_0\omega|J|^2}{4k_z}\ \text{(transverse)},\qquad
\frac{k_z|J|^2}{4\epsilon\omega}\ \text{(longitudinal)}.
\end{equation}
Both become $\mu_0 c|J|^2/4n$ at $q=0$. The decay rate follows the power, so with $\tau_0=1/\Gamma_0$ the population lifetime at $q=0$,
\begin{equation}
\Gamma_T=\Gamma_0\,\frac{k}{k_z},\qquad \Gamma_L=\Gamma_0\,\frac{k_z}{k},\qquad \Gamma_0\propto\frac1n .
\end{equation}

\subsection*{Thermal average}

Let $M$ be the bright exciton mass and $E_0=\hbar^2k^2/2M$ the kinetic energy at the cone edge. I leave $E_0$ out of the photon energy. For the bright excitons alone,
\begin{equation}
\langle\Gamma\rangle_b=\frac{\tfrac12\int_0^k q\,dq\,(\Gamma_T+\Gamma_L)\,e^{-\hbar^2q^2/2Mk_BT}}{\int_0^\infty q\,dq\,e^{-\hbar^2q^2/2Mk_BT}} .
\end{equation}
The denominator is $Mk_BT/\hbar^2=k^2k_BT/2E_0$. In the numerator I set the exponential to 1, taking $k_BT\gg E_0$, and substitute $\zeta=k_z/k$, so that $q\,dq=-k^2\zeta\,d\zeta$:
\begin{equation}
\frac{\Gamma_0k^2}{2}\int_0^1(1+\zeta^2)\,d\zeta=\frac{2}{3}\,\Gamma_0k^2 .
\end{equation}
Hence $\langle\Gamma\rangle_b=\tfrac43\Gamma_0E_0/k_BT$. The exponential lies between $e^{-E_0/k_BT}$ and 1 in the cone, so this step shortens the lifetime by at most a factor $e^{E_0/k_BT}$.

Dark excitons hold population without emitting, so the rate is diluted by the bright fraction. With $\Delta=E_{KQ}-E_{KK}$ measured between band minima, and $M_d$ the density-of-states mass of a dark pocket,
\begin{equation}
\tau_{\rm eff}=\frac34\,\frac{k_BT}{E_0}\,\tau_0\,\mathcal R,\qquad
\mathcal R=\frac{Z_{\rm tot}}{Z_b}=1+r\,e^{-\Delta/k_BT},\qquad r=\frac{3M_d}{M}.
\end{equation}
The bright fraction is $f_b=1/\mathcal R$ and the dark fraction is $f_d=1-f_b$.

\subsection*{Reference point}

I assume $M=0.7\,m_e$, $M_d=0.9\,m_e$, $\tau_0=0.25$ ps and $\Delta=-50$ meV. At $T=300$ K these give $E_0=5.59$ $\mu$eV and $k_BT/E_0=4620$. The bright gas alone would live 0.867 ns. The dark pockets multiply this by $\mathcal R=27.7$, so
\begin{equation}
\tau_{\rm eff}=24.0\ \text{ns}.
\end{equation}
This is the model's lifetime, since it rests on the assumed parameters.

\subsection*{Change 1: warm the layer to 350 K}

\emph{Reasoning.} Two effects compete. Heating spreads the bright excitons over more momentum states, so a smaller share sits in the cone and the lifetime grows as $T$. Heating also lifts excitons out of the dark pockets into bright states, which shortens it. The logarithmic slope decides:
\begin{equation}
S=\frac{d\ln\tau_{\rm eff}}{d\ln T}=1+\frac{\Delta}{k_BT}\,f_d .
\end{equation}
Here $M_d>M$ gives $r>3$, and $\Delta<0$ makes the exponential exceed 1, so $f_d>3/4$. Since $|\Delta|/k_BT=1.93$, the product exceeds 1 and $S$ is negative. I predict a \emph{shorter} lifetime on warming.

For the size, $S=-0.864$ at the start, and a constant slope would give a ratio of 0.875. Both $|\Delta|/k_BT$ and $f_d$ fall on warming, so $S$ rises and the true drop must be smaller.

\emph{Calculation.} The full formula gives a ratio of 0.895, a fall of 10.5 percent.

The trend has a turning point. Setting $S=0$ with $y=|\Delta|/k_BT$ gives $(y-1)e^{y-1}=1/(er)$, hence
\begin{equation}
k_BT_{\min}=\frac{|\Delta|}{1+W\!\left(1/(er)\right)},
\end{equation}
with $W$ the principal Lambert function. For the model $T_{\min}=534$ K. Below it warming shortens the lifetime, and above it warming lengthens it.

\subsection*{Change 2: raise the dark pockets by 20 meV}

\emph{Reasoning.} I hold $T$ and everything bright fixed. Raising the pockets empties them, so the bright fraction rises and the lifetime falls. The dark term in $\mathcal R$ shrinks by $e^{-\delta/k_BT}$, with $\delta$ the shift, while the bright term stays at 1. The lifetime ratio therefore lies between $e^{-\delta/k_BT}=0.461$ and 1. Because the dark term dominates $\mathcal R$, I expect it near the lower bound.

\emph{Calculation.} The ratio is 0.481.

\subsection*{Change 3: reverse the level order, then warm again}

\emph{Reasoning.} I put the pockets above the bright states by the same amount, $\Delta=+50$ meV. The lifetime must drop, but not below the bright-only value, which is $1/\mathcal R=0.0361$ of the reference. If I now repeat the warming to 350 K, both effects act together: the cone share shrinks and excitons are lifted \emph{into} dark states. With $\Delta>0$ the slope exceeds 1, so the lifetime must rise by more than the temperature ratio 1.17.

\emph{Calculation.} Reversing the order at 300 K leaves a fraction 0.0563 of the reference lifetime. Warming this reversed layer multiplies its lifetime by 1.30. The same heating thus changes the lifetime in opposite directions in the two layers.

\subsection*{Change 4: make the bright exciton heavier by a factor 1.2}

\emph{Reasoning.} The prefactor $1/E_0\propto M$ suggests a lifetime longer by the same factor. But $M$ also enters $\mathcal R$. Multiplying out,
\begin{equation}
\tau_{\rm eff}\propto M+3M_d\,e^{-\Delta/k_BT}.
\end{equation}
The number of states in the cone is set by $k$ and does not depend on $M$. A heavier bright exciton adds thermally accessible states outside the cone, and these compete with a dark reservoir that is already large. The relative response is the mass change times $f_b=0.0361$, so it is positive but small.

\emph{Calculation.} The lifetime rises by 0.722 percent. If I scale $M$ and $M_d$ together, $r$ is unchanged and the lifetime rises by the full 20.0 percent.

\subsection*{Change 5: embed the layer in a medium of index 2}

\emph{Reasoning.} I hold $E_X$, $J$, $\Delta$ and the masses fixed and put the same medium on both sides. The cone radius grows as $n$, so its area and $E_0$ grow as $n^2$, which shortens the lifetime. Each exciton at $q=0$ radiates more slowly, since $\Gamma_0\propto1/n$, which lengthens it. The net result is $\tau_{\rm eff}\propto n/n^2=1/n$.

\emph{Calculation.} The ratio is 0.500. Using the cone area alone would have given 0.250.

\subsection*{Change 6: stretch the lattice constant by a factor 1.01}

\emph{Reasoning.} I hold all energies, masses and $J$ fixed. The lattice constant enters through $P$, and $P$ decides whether the pockets lie inside the cone. They stay outside, so I predict no response.

\emph{Calculation.} $P/k$ moves from 655 to 649. Neither $E_0$ nor $\mathcal R$ contains $a$, and the lifetime ratio is 1.

\subsection*{Summary of responses}

\begin{center}
\begin{tabular}{lll}
Change & Sign & $\tau_{\rm eff}$ ratio\\ \hline
Warm, dark below & $-$ & 0.895\\
Raise dark pockets & $-$ & 0.481\\
Reverse level order & $-$ & 0.0563\\
Warm, dark above & $+$ & 1.30\\
Heavier bright exciton & $+$ & 1.007\\
Higher index & $-$ & 0.500\\
Stretch at fixed energies & none & 1
\end{tabular}
\end{center}
The fourth ratio refers to the reversed layer before warming, the others to the reference point.

Index and dark-state energy enter separate factors of $\tau_{\rm eff}$, so their ratios multiply: changes 2 and 5 together give 0.240. Temperature and dark-state energy share the exponent $\Delta/k_BT$, so the response to warming has to be recalculated whenever $\Delta$ moves.